# Coulomb potentials in $L^{3/2}+L^\infty$ and the finiteness of $E[v]$

**Student:** The Coulomb attraction $-Z/r$ goes to minus infinity at the nucleus. An infimum over all wave functions could go there too. Why should the ground-state energy be a number at all?

**Lecturer:** Because concentrating electrons near the nucleus costs kinetic energy, and the cost can be measured in the same norm as the gain. Let me fix the premises first.

We use Hartree atomic units, with lengths in bohr and energies in hartree. There are $N\ge 1$ nonrelativistic electrons and fixed point nuclei. Write $x=(\mathbf r,\sigma)$ for position and spin, and let $\int dx$ include the spin sum. The admissible wave functions $\Psi$ are antisymmetric, normalised to 1, and lie in $H^1$, so $\Psi$ and its first derivatives are square integrable. Define

$$T[\Psi]=\frac12\sum_{i=1}^N\int|\nabla_i\Psi|^2,\qquad W[\Psi]=\sum_{i<j}\int\frac{|\Psi|^2}{|\mathbf r_i-\mathbf r_j|},$$

$$\rho(\mathbf r)=N\sum_\sigma\int|\Psi(\mathbf r\sigma,x_2,\dots,x_N)|^2\,dx_2\cdots dx_N,\qquad \int\rho\,d^3r=N .$$

The energy functional of the potential is

$$E[v]=\inf_\Psi\Big\{T[\Psi]+W[\Psi]+\int v\rho\,d^3r\Big\}.$$

Here $v$ is real, and $v\in L^{3/2}+L^\infty$ means that $v=u+w$ with $\int|u|^{3/2}d^3r<\infty$ and $w$ essentially bounded. The claim has two parts: Coulomb potentials belong to this space, and $E[v]$ is finite for every $v$ in it.

## Why a sum of two spaces

**Student:** Two spaces look like a patch. Why not find one $L^p$ that contains $1/r$?

**Lecturer:** There is none. For finite $p\geq 1$,

$$\int\frac{d^3r}{r^p}=4\pi\int_0^\infty r^{2-p}\,dr .$$

Convergence at the origin requires $p<3$. Convergence at infinity requires $p>3$. The two conditions exclude each other, and $p=\infty$ fails because $1/r$ is unbounded. So we cut the potential at a radius $R>0$:

$$\frac Zr=\underbrace{\frac Zr\,\mathbf 1_{r<R}}_{u_R}+\underbrace{\frac Zr\,\mathbf 1_{r\ge R}}_{w_R}.$$

The inner part satisfies

$$\int u_R^{3/2}\,d^3r=4\pi Z^{3/2}\int_0^R r^{1/2}\,dr=\frac{8\pi}{3}Z^{3/2}R^{3/2}.$$

Taking the power $2/3$ gives

$$\|u_R\|_{3/2}=A\,Z R,\qquad A=\Big(\frac{8\pi}{3}\Big)^{2/3}.$$

The outer part is largest at $r=R$, so $\|w_R\|_\infty=Z/R$. Both norms are finite, which proves membership. A molecule adds finitely many translated copies. Translation preserves both norms, and sums of elements stay in the space, so its nuclear potential belongs too.

**Student:** The radius $R$ is arbitrary, then. Membership doesn't care about it.

**Lecturer:** Correct, and that freedom will do the work. Shrinking $R$ makes the singular part small in $L^{3/2}$, while the bounded part grows as $1/R$.

## Kinetic energy controls the density in $L^3$

**Student:** You still owe me the link to kinetic energy. And why the exponent $3/2$?

**Lecturer:** Hölder's inequality pairs $3/2$ with $3$, since $2/3+1/3=1$. So we need a bound on $\|\rho\|_3=(\int\rho^3d^3r)^{1/3}$, and $T$ supplies it.

Antisymmetry makes all terms in $T$ equal. With

$$\tau(\mathbf r)=N\sum_\sigma\int|\nabla_{\mathbf r}\Psi(\mathbf r\sigma,x_2,\dots,x_N)|^2\,dx_2\cdots dx_N$$

we therefore have $\int\tau\,d^3r=2T$. For $\Psi\in H^1$ the weak gradient of the density is

$$\nabla\rho=2N\,\mathrm{Re}\sum_\sigma\int\Psi^*\nabla_{\mathbf r}\Psi\,dx_2\cdots dx_N .$$

The Cauchy–Schwarz inequality in the remaining variables gives, almost everywhere,

$$|\nabla\rho|^2\le4\rho\,\tau .$$

**Student:** Now you'll divide by $4\rho$ and call the left side $|\nabla\sqrt\rho|^2$. But $\rho$ may vanish somewhere.

**Lecturer:** So we avoid the division. For $\varepsilon>0$ set

$$g_\varepsilon=\sqrt{\rho+\varepsilon^2}-\varepsilon=\frac{\rho}{\sqrt{\rho+\varepsilon^2}+\varepsilon}.$$

The function $t\mapsto\sqrt{t+\varepsilon^2}-\varepsilon$ has a bounded continuous derivative for $t\ge0$, so the chain rule holds:

$$|\nabla g_\varepsilon|^2=\frac{|\nabla\rho|^2}{4(\rho+\varepsilon^2)}\le\frac{\rho}{\rho+\varepsilon^2}\,\tau\le\tau .$$

The second form of $g_\varepsilon$ shows $0\le g_\varepsilon\le\sqrt\rho$. Hence $g_\varepsilon$ is square integrable, its gradient is too, and $g_\varepsilon\in H^1(\mathbb R^3)$. It also shows that $g_\varepsilon$ increases to $\sqrt\rho$ as $\varepsilon$ decreases to zero.

We now use the sharp Sobolev inequality in three dimensions, the theorem of Aubin and Talenti:

$$\int|\nabla g|^2d^3r\ge S\Big(\int|g|^6d^3r\Big)^{1/3},\qquad g\in H^1(\mathbb R^3).$$

By the same theorem, $S$ is the value of the quotient for $g_0=(1+r^2)^{-1/2}$. This function is not square integrable, but its gradient and its sixth power have finite integrals:

$$\int|\nabla g_0|^2d^3r=4\pi\int_0^\infty\frac{r^4\,dr}{(1+r^2)^3}=\frac{3\pi^2}{4},$$

$$\int g_0^6\,d^3r=4\pi\int_0^\infty\frac{r^2\,dr}{(1+r^2)^3}=\frac{\pi^2}{4}.$$

Therefore

$$S=\frac{3\pi^2/4}{(\pi^2/4)^{1/3}}=3\Big(\frac\pi2\Big)^{4/3}.$$

Apply the inequality to $g_\varepsilon$. Its left side is at most $2T$. Let $\varepsilon\to0$; monotone convergence turns the right side into $S(\int\rho^3d^3r)^{1/3}$. The result is

$$T[\Psi]\ge K\|\rho\|_3,\qquad K=\frac S2=\frac32\Big(\frac\pi2\Big)^{4/3}.$$

In particular, every admissible density lies in $L^1\cap L^3$.

**Student:** Show me that the factor of one half is in the right place.

**Lecturer:** Take one electron with $\rho=e^{-2r}/\pi$. Its orbital $e^{-r}/\sqrt\pi$ has $T=1/2$. The right side, $K\|\rho\|_3$, is 0.426 hartree, which lies below $1/2$. Using $S$ in place of $K$ would give 0.851 hartree, and the inequality would be violated.

## The lower bound for every potential in the space

**Student:** Fine. But for a general $v=u+w$, the norm of $u$ could be enormous. Then Hölder gives a negative multiple of $\|\rho\|_3$ that beats $K\|\rho\|_3$.

**Lecturer:** For that particular split, yes. So change the split. For $M>0$ put

$$u_M=u\,\mathbf 1_{|u|>M},\qquad w_M=w+u\,\mathbf 1_{|u|\le M}.$$

Then $v=u_M+w_M$, and $\|w_M\|_\infty\le\|w\|_\infty+M$. As $M\to\infty$, $|u_M|^{3/2}$ tends to zero almost everywhere and is dominated by the integrable function $|u|^{3/2}$. Dominated convergence gives $\|u_M\|_{3/2}\to0$. Choose $M$ so large that $\|u_M\|_{3/2}\le K$.

Hölder's inequality now yields

$$\int|v|\rho\,d^3r\le\|u_M\|_{3/2}\|\rho\|_3+N\|w_M\|_\infty<\infty,$$

so the potential energy is well defined for every admissible $\Psi$. Since $W\ge0$,

$$T+W+\int v\rho\,d^3r\ge\big(K-\|u_M\|_{3/2}\big)\|\rho\|_3-N\|w_M\|_\infty\ge-N\|w_M\|_\infty .$$

The right side does not depend on $\Psi$. Taking the infimum gives

$$E[v]\ge-N\|w_M\|_\infty>-\infty .$$

**Student:** You threw away the repulsion, and you never used the exclusion principle beyond the symmetry of $|\Psi|^2$.

**Lecturer:** Both omissions are legitimate for a lower bound. Dropping $W$ lowers the expression because $W\ge0$. And a bound proved for a larger class of wave functions holds for the antisymmetric ones.

## The explicit Coulomb bound

**Student:** For a nucleus I want a formula, not an $M$ that exists somewhere.

**Lecturer:** Put $v=-Z/r$ and use the cut at $R$. The same estimate reads

$$T+W-\int\frac Zr\rho\,d^3r\ge(K-AZR)\|\rho\|_3-\frac{NZ}{R}.$$

The first term is nonnegative if $R\le K/(AZ)$. Within that range the last term is least harmful at the largest $R$, so take

$$R=\frac{\kappa}{Z},\qquad\kappa=\frac KA=\frac{3^{5/3}\pi^{2/3}}{2^{13/3}} .$$

Numerically $\kappa$ is 0.664. The first term vanishes, and

$$E[-Z/r]\ge-\frac{N Z^2}{\kappa},$$

where $1/\kappa$ is 1.51.

**Student:** A sharp cut throws the whole potential inside $R$ into the singular part, including a constant $Z/R$ that is perfectly bounded. Isn't that wasteful?

**Lecturer:** It is, and the remedy costs one integral. Leave the constant in the bounded part:

$$\frac Zr=\Big(\frac Zr-\frac ZR\Big)_+ +\min\Big(\frac Zr,\frac ZR\Big),$$

where $(\cdot)_+$ is the positive part. The bounded part still has sup norm $Z/R$. For the singular part substitute $r=Rt$:

$$\int\Big(\frac Zr-\frac ZR\Big)_+^{3/2}d^3r=4\pi Z^{3/2}R^{3/2}\int_0^1t^{1/2}(1-t)^{3/2}\,dt .$$

The last integral is the beta function

$$B\Big(\frac32,\frac52\Big)=\frac{\Gamma(3/2)\Gamma(5/2)}{\Gamma(4)}=\frac{\pi}{16}.$$

The norm of the singular part is therefore

$$ZR\Big(\frac{\pi^2}{4}\Big)^{2/3}=ZR\Big(\frac\pi2\Big)^{4/3}.$$

Setting it equal to $K=\frac32(\pi/2)^{4/3}$ gives $R=3/(2Z)$. The bound becomes

$$E[-Z/r]\ge-\frac{NZ}{R}=-\frac23NZ^2 .$$

**Student:** How much further could one push the coefficient, if it must hold for every $N$?

**Lecturer:** Not above $-1/2$. For $N=1$ take the trial orbital $\varphi=\sqrt{Z^3/\pi}\,e^{-Zr}$. Since $\varphi'=-Z\varphi$, its kinetic energy is $Z^2/2$. Its potential energy is

$$-Z\cdot4Z^3\int_0^\infty r\,e^{-2Zr}\,dr=-Z^2 .$$

The sum $-Z^2/2$ is an upper bound on $E$ for one electron, so no valid lower bound can exceed it. Both of our coefficients respect this.

## Finite from above as well

**Student:** So far $E[v]$ could still be $+\infty$. What if the electron repulsion diverges for every wave function?

**Lecturer:** It diverges for none of them. Use the sharp-cut estimate for a single electron and $Z=1$, with the nucleus moved to a point $\mathbf a$. Scaling to an unnormalised function $f\in H^1(\mathbb R^3)$ gives

$$\int\frac{|f(\mathbf r)|^2}{|\mathbf r-\mathbf a|}d^3r\le\frac12\int|\nabla f|^2d^3r+\frac1\kappa\int|f|^2d^3r .$$

Fix all variables of $\Psi$ except $\mathbf r_1$. For almost every choice of them, the resulting function of $\mathbf r_1$ is in $H^1(\mathbb R^3)$. Use the inequality with $\mathbf a=\mathbf r_2$, then integrate over the fixed positions and sum over spins:

$$\int\frac{|\Psi|^2}{|\mathbf r_1-\mathbf r_2|}\le\frac12\int|\nabla_1\Psi|^2+\frac1\kappa=\frac TN+\frac1\kappa .$$

There are $N(N-1)/2$ equal pair terms, so

$$0\le W[\Psi]\le\frac{N-1}{2}\,T[\Psi]+\frac{N(N-1)}{2\kappa}<\infty .$$

Thus $T$, $W$ and $\int v\rho\,d^3r$ are all finite for any admissible $\Psi$. One such $\Psi$, for example a determinant of $N$ orthonormal smooth orbitals of compact support, gives $E[v]<+\infty$. Together with the lower bound,

$$-\infty<E[v]<+\infty\qquad\text{for every }v\in L^{3/2}+L^\infty .$$

**Student:** And for an atom, can you name the upper bound too?

**Lecturer:** Zero. Stretch any admissible wave function: $\Psi_\lambda=\lambda^{3N/2}\Psi(\lambda\mathbf r_1\sigma_1,\dots,\lambda\mathbf r_N\sigma_N)$ with $\lambda>0$. Normalisation and antisymmetry survive. Two derivatives scale as $\lambda^2$, and every inverse distance scales as $\lambda$. Hence

$$E[-Z/r]\le\lambda^2T[\Psi]+\lambda\Big(W[\Psi]-\int\frac Zr\rho\,d^3r\Big)\longrightarrow0\quad(\lambda\to0).$$

## What the exponent excludes, and what finiteness buys

**Student:** Does the argument really need the singularity to be mild? Try $-1/r^s$ with $2<s<3$.

**Lecturer:** That potential is outside the space. Suppose $r^{-s}=u+w$ with $u\in L^{3/2}$ and $w$ bounded. On the unit ball $w$ is also in $L^{3/2}$, so $r^{-s}$ would be. But $\int_0^1r^{2-3s/2}dr$ diverges for $s\ge2$.

The energy fails as well. Take one electron in a smooth orbital of compact support. Its expectation value $\langle r^{-s}\rangle$ is finite because $s<3$. Under the same scaling the energy is $\lambda^2T-\lambda^s\langle r^{-s}\rangle$, which tends to $-\infty$ as $\lambda\to\infty$ because $s>2$. For the Coulomb case $s=1$, the kinetic term wins in that limit.

**Student:** And what does convex analysis get from finiteness?

**Lecturer:** A real-valued concave functional on a whole vector space. For fixed $\Psi$ the energy is affine in $v$. With $0\le t\le1$, the energy of $\Psi$ in $tv_1+(1-t)v_2$ is $t$ times its energy in $v_1$ plus $1-t$ times its energy in $v_2$. These energies are at least $E[v_1]$ and $E[v_2]$. Taking the infimum over $\Psi$,

$$E[tv_1+(1-t)v_2]\ge tE[v_1]+(1-t)E[v_2].$$

Since all three values are finite, no expression of the form $\infty-\infty$ can occur.

## The carbon atom

**Student:** Then put numbers in. Neutral carbon.

**Lecturer:** Here $Z=$ 6 and $N=$ 6. The two splits give:

| Quantity | Sharp cut | Constant left in bounded part |
|---|---:|---:|
| Radius $R$ (bohr) | 0.111 | 0.250 |
| Radius $R$ (pm) | 5.86 | 13.2 |
| $L^{3/2}$ norm of singular part (hartree bohr²) | 2.74 | 2.74 |
| Sup norm of bounded part (hartree) | 54.2 | 24 |
| Lower bound on $E$ (hartree) | −325 | −144 |
| Lower bound on $E$ (eV) | −8850 | −3920 |

**Student:** The norms of the singular parts agree because you set both equal to $K$.

**Lecturer:** Yes: in each column the lower bound $K\|\rho\|_3$ on the kinetic energy equals the Hölder bound on the attraction by the singular part. The bounded part then costs at most its sup norm for each of the 6 electrons. With the upper bound from stretching, the carbon energy in this model lies between −144 hartree and zero.